# Why Negative-U Traps Can Be Invisible to Equilibrium Spin Resonance: a program that tests the result

```python
"""
Result under test: a trap with charge states D+ (0 electrons), D0 (1 electron,
spin 1/2) and D- (2 electrons, singlet) has, at mean occupation one, the
paramagnetic fraction
    p1 = 1 / (1 + exp(-U / 2kT)),
so an effective attraction U = -|U| suppresses the spins as exp(-|U|/2kT).
Symbols: U = U_coulomb - 2 E_relax (effective interaction), kT thermal energy,
mu electron chemical potential, p0, p1, p2 probabilities of D+, D0, D-.
Energies are in eV; electron levels are measured from the conduction band edge.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, lambertw, logsumexp

K_B = const.k / const.e                      # eV/K

# Model parameters, rough regime of a silicon nitride charge-trap film
U_COULOMB, E_RELAX, BARE_LEVEL = 0.60, 0.55, -0.65      # eV
PHONON, SOFTENING = 0.05, 0.80               # eV; D0 frequency ratio
TEMPERATURE = 300.0                          # K
TRAP_DENSITY, THICKNESS_NM, AREA = 1e19, 7.0, 1.0       # cm^-3, nm, cm^2
SPIN_LIMIT = 1e11                            # assumed detection limit, spins
U_SPREAD = 0.10                              # eV, standard deviation
ATTEMPT_RATE, HOLD_TIME = 1e13, 3600.0       # 1/s, s
PERMITTIVITY, MASS_RATIO, FIELD = 7.0, 0.5, 0.34        # -, -, T

U_EFF = U_COULOMB - 2 * E_RELAX
LEVEL = BARE_LEVEL - E_RELAX
MU_HALF = LEVEL + U_EFF / 2
kT = K_B * TEMPERATURE


def spin_fraction(u, thermal, vib_ratio=1.0):
    """Derived half-filling formula; vib_ratio weights D0 vibrations."""
    return vib_ratio / (vib_ratio + np.exp(-u / (2 * thermal)))


def soft_ratio(thermal):
    """Vibrational partition function of softened D0 over that of D+ or D-."""
    return (np.sinh(PHONON / (2 * thermal))
            / np.sinh(SOFTENING * PHONON / (2 * thermal)))


def enumerate_trap(mu, u, thermal, level=LEVEL):
    """p0, p1, p2 from the four occupation states of one spin-degenerate orbital."""
    weights = np.zeros(3)
    for up in (0, 1):
        for down in (0, 1):
            n = up + down
            energy = level * n + u * up * down - mu * n
            weights[n] += np.exp(-energy / thermal)
    return weights / weights.sum()


# --- Electron-vibration Hamiltonian, diagonalized with the bare parameters ---
SIZE = 260
ladder = np.diag(np.sqrt(np.arange(1, SIZE)), 1)
X = (ladder + ladder.T) / np.sqrt(2)
shift_one = np.sqrt(2 * E_RELAX / PHONON)


def vibronic_levels(n, softened=False):
    h = np.diag(PHONON * (np.arange(SIZE) + 0.5))
    h = h - n * np.sqrt(2 * E_RELAX * PHONON) * X
    h = h + (BARE_LEVEL * n + U_COULOMB * n * (n - 1) / 2) * np.eye(SIZE)
    if softened:
        moved = X - shift_one * np.eye(SIZE)
        h = h - 0.5 * PHONON * (1 - SOFTENING**2) * moved @ moved
    return np.linalg.eigvalsh(h)


def vibronic_half_filling(levels, thermal):
    log_z = np.array([logsumexp(-e / thermal) for e in levels])
    log_z[1] += np.log(2)                    # two spin directions of D0

    def probabilities(mu):
        logs = log_z + np.arange(3) * mu / thermal
        return np.exp(logs - logsumexp(logs))

    mu = brentq(lambda m: probabilities(m) @ np.arange(3) - 1, -3, 0, xtol=1e-13)
    return mu, probabilities(mu)[1]


rigid = [vibronic_levels(n) for n in range(3)]
soft = [rigid[0], vibronic_levels(1, True), rigid[2]]
for temp in (300.0, 600.0):
    th = K_B * temp
    mu_found, p_found = vibronic_half_filling(rigid, th)
    assert abs(mu_found - MU_HALF) < 1e-6
    assert abs(p_found / spin_fraction(U_EFF, th) - 1) < 1e-5
    _, p_soft = vibronic_half_filling(soft, th)
    assert abs(p_soft / spin_fraction(U_EFF, th, soft_ratio(th)) - 1) < 1e-5
mu_vibronic, p_vibronic = vibronic_half_filling(rigid, kT)

# --- Canonical ensemble: as many electrons as traps, sum over D+/D- pairs ---
traps = 2_000_000
pairs = np.arange(traps // 2 + 1)
singles = traps - 2 * pairs
log_w = (-2 * gammaln(pairs + 1.0) - gammaln(singles + 1.0)
         + singles * np.log(2) - pairs * U_EFF / kT)
w = np.exp(log_w - log_w.max())
p_canonical = (w @ singles) / w.sum() / traps
p1 = spin_fraction(U_EFF, kT)
assert abs(p_canonical / p1 - 1) < 1e-3      # finite number of traps

# --- Exponential limit, and half filling as the largest spin fraction ---
p_exponential = np.exp(-abs(U_EFF) / (2 * kT))
assert abs(p_exponential / p_canonical - 1) < 2e-3


def fraction_at_filling(d, u, thermal):
    q = np.exp(u / thermal)
    return (-q + np.sqrt(q * (1 - d**2) + q**2 * d**2)) / (1 - q)


for u_test in (-0.5, -0.1, 0.1):
    mid = LEVEL + u_test / 2
    top = enumerate_trap(mid, u_test, kT)[1]
    for offset in (-0.08, -0.03, -0.01, 0.01, 0.03, 0.08):
        p = enumerate_trap(mid + offset, u_test, kT)
        d = p[2] - p[0]
        assert p[1] < top
        assert abs(fraction_at_filling(d, u_test, kT) / p[1] - 1) < 1e-6
p_three_quarters = fraction_at_filling(0.5, U_EFF, kT)

# --- Charge response, activation energy and signal maximum ---
def mean_electrons(mu, u):
    return enumerate_trap(mu, u, kT) @ np.arange(3)


step = 1e-5
responses = {}
for u_test in (U_EFF, -0.05, 0.05, -U_EFF):
    mid = LEVEL + u_test / 2
    slope = (mean_electrons(mid + step, u_test)
             - mean_electrons(mid - step, u_test)) / (2 * step)
    assert abs(slope - (1 - spin_fraction(u_test, kT)) / kT) < 1e-4
    responses[u_test] = slope


def log_fraction(beta, u):
    return np.log(enumerate_trap(LEVEL + u / 2, u, 1 / beta)[1])


for u_test in (U_EFF, -0.05):
    b, db = 1 / kT, 1e-3
    activation = -(log_fraction(b + db, u_test)
                   - log_fraction(b - db, u_test)) / (2 * db)
    expected = abs(u_test) / 2 * (1 - spin_fraction(u_test, kT))
    assert abs(activation - expected) < 1e-6
    if u_test == U_EFF:
        activation_example = activation

peak = minimize_scalar(
    lambda t: -enumerate_trap(MU_HALF, U_EFF, K_B * t)[1] / t * 1e4,
    bounds=(300, 8000), method="bounded", options={"xatol": 1e-3})
t_peak = abs(U_EFF) / (2 * K_B * (1 + lambertw(np.exp(-1)).real))
assert abs(peak.x / t_peak - 1) < 1e-3


# --- Spread of U: Gaussian average with each trap at its own half filling ---
# At one common mu this needs levels that shift by minus half the change of U;
# a spread of U_coulomb or E_relax alone does not give this gain.
def averaged_fraction(sigma, thermal, vib_ratio=1.0):
    z = np.linspace(-9, 9, 6001)
    gauss = np.exp(-z**2 / 2)
    values = spin_fraction(U_EFF + sigma * z, thermal, vib_ratio)
    return (gauss @ values) / gauss.sum()


small_sigma = 0.05
gain_small = averaged_fraction(small_sigma, kT) / p1
assert abs(gain_small / np.exp(small_sigma**2 / (8 * kT**2)) - 1) < 0.01
p_spread = averaged_fraction(U_SPREAD, kT)


# --- Relaxation to equilibrium by electron exchange through the band ---
# Assumes equally fast capture by D+ and D0 and no tunnelling between traps.
def slow_rate(emission, fraction):
    empty = (1 - fraction) / 2
    return 2 * emission * fraction / (empty * (empty + fraction))


def rate_equation_eigenvalue(fraction, capture=1e6):
    """Slow eigenvalue of the full rate equations; D0 emission rate is one."""
    empty = (1 - fraction) / 2
    free = fraction / (capture * empty)
    emission_two = capture * free * fraction / empty

    def flow(y):
        one, two, carriers = y
        zero = 1 - one - two
        into_one = capture * carriers * zero - one
        into_two = capture * carriers * one - emission_two * two
        return np.array([into_one - into_two, into_two, -into_one - into_two])

    point = np.array([fraction, empty, free])
    assert np.max(np.abs(flow(point))) < 1e-12
    h = 1e-3                                 # exact for quadratic flows
    jac = np.column_stack([(flow(point + h * v) - flow(point - h * v)) / (2 * h)
                           for v in np.eye(3)])
    return np.sort(np.abs(np.linalg.eigvals(jac)))[1]


for fraction in (0.005, 0.02, 0.1):
    numeric = rate_equation_eigenvalue(fraction)
    assert abs(numeric / slow_rate(1.0, fraction) - 1) < 1e-3


def relaxation_time(temp):
    th = K_B * temp
    emission = ATTEMPT_RATE * np.exp(LEVEL / th)
    return 1 / slow_rate(emission, spin_fraction(U_EFF, th))


t_freeze = brentq(lambda t: np.log(relaxation_time(t) / HOLD_TIME), 250, 900)
kT_freeze = K_B * t_freeze
p_freeze = spin_fraction(U_EFF, kT_freeze)
p_combined = averaged_fraction(U_SPREAD, kT_freeze, soft_ratio(kT_freeze))

# --- Sizes of the remaining neglected effects ---
total_traps = TRAP_DENSITY * THICKNESS_NM * 1e-7 * AREA
spacing_nm = TRAP_DENSITY ** (-1 / 3) * 1e7
coulomb_shift = const.e / (4 * np.pi * const.epsilon_0 * PERMITTIVITY
                           * spacing_nm * 1e-9)
p_shifted = enumerate_trap(MU_HALF, U_EFF, kT, LEVEL + coulomb_shift)[1]
decay = np.sqrt(2 * MASS_RATIO * const.m_e * abs(LEVEL) * const.e) / const.hbar
tunnel_energy = abs(LEVEL) * np.exp(-decay * spacing_nm * 1e-9)
g_electron = abs(const.value("electron g factor"))
mu_bohr = const.value("Bohr magneton in eV/T")
zeeman_half = g_electron * mu_bohr * FIELD / (2 * kT)
zeeman_change = 2 * np.sinh(zeeman_half / 2) ** 2
triplet_energy = abs(U_EFF) / 2 + kT * np.log(1.5)
u_hidden = 2 * kT * np.log(total_traps / SPIN_LIMIT - 1)
assert abs(total_traps * enumerate_trap(LEVEL - u_hidden / 2, -u_hidden, kT)[1]
           / SPIN_LIMIT - 1) < 1e-8
assert total_traps * p1 < SPIN_LIMIT < total_traps * spin_fraction(-U_EFF, kT)
assert total_traps * p_combined < SPIN_LIMIT
assert zeeman_change < 1e-5 and tunnel_energy < 1e-3 * kT

print(f"Coulomb repulsion: {U_COULOMB:.2f} eV")
print(f"Relaxation energy, one electron: {E_RELAX:.2f} eV")
print(f"Effective interaction U: {U_EFF:.2f} eV")
print(f"Bare level from band edge: {BARE_LEVEL:.2f} eV")
print(f"Relaxed D0 level from band edge: {LEVEL:.2f} eV")
print(f"Phonon energy: {PHONON:.3f} eV")
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Thermal energy: {kT:.5f} eV")
print(f"Exponent |U|/2kT: {abs(U_EFF) / (2 * kT):.3f}")
print(f"mu at half filling, formula: {MU_HALF:.4f} eV")
print(f"mu at half filling, diagonalization: {mu_vibronic:.4f} eV")
print(f"Spin fraction, formula: {p1:.4e}")
print(f"Spin fraction, diagonalization: {p_vibronic:.4e}")
print(f"Spin fraction, canonical sum: {p_canonical:.4e}")
print(f"Spin fraction, exponential limit: {p_exponential:.4e}")
print(f"Trap density: {TRAP_DENSITY:.1e} cm^-3")
print(f"Film thickness: {THICKNESS_NM:.1f} nm")
print(f"Film area: {AREA:.1f} cm^2")
print(f"Number of traps: {total_traps:.2e}")
print(f"Assumed detection limit: {SPIN_LIMIT:.1e} spins")
print(f"Equilibrium spins, negative U: {total_traps * p1:.2e}")
print(f"Spin fraction for U of opposite sign: {spin_fraction(-U_EFF, kT):.5f}")
print(f"Smallest |U| that hides the traps: {u_hidden:.3f} eV")
for temp in (358.0, 523.0):
    p_t = spin_fraction(U_EFF, K_B * temp)
    print(f"At {temp:.0f} K: fraction {p_t:.2e}, spins {total_traps * p_t:.2e}")
print(f"Spin fraction at 1.5 electrons per trap: {p_three_quarters:.3e}")
print(f"Activation energy of spin fraction: {activation_example:.4f} eV")
print(f"Temperature of largest signal: {t_peak:.0f} K")
print(f"Charge response at half filling, negative U: {responses[U_EFF]:.2f} electrons/eV")
print(f"Charge response at half filling, positive U: {responses[-U_EFF]:.2e} electrons/eV")
print(f"Standard deviation of U: {U_SPREAD:.2f} eV")
print(f"Spin fraction with spread of U, each trap half filled: {p_spread:.2e}")
print(f"Gain from spread of U, each trap half filled: {p_spread / p1:.2f}")
print(f"D0 frequency ratio: {SOFTENING:.2f}")
print(f"Gain from softening at 300 K: {soft_ratio(kT):.3f}")
print(f"Attempt rate: {ATTEMPT_RATE:.1e} 1/s")
print(f"Relaxation time at 300 K: {relaxation_time(TEMPERATURE):.1e} s")
print(f"Relaxation time that defines freeze-in: {HOLD_TIME:.0f} s")
print(f"Freeze-in temperature: {t_freeze:.0f} K")
print(f"Frozen spin fraction: {p_freeze:.2e}")
print(f"Frozen spins: {total_traps * p_freeze:.2e}")
print(f"Combined fraction (freeze, spread, soft): {p_combined:.2e}")
print(f"Combined spins: {total_traps * p_combined:.2e}")
print(f"Relative permittivity: {PERMITTIVITY:.1f}")
print(f"Mean trap spacing: {spacing_nm:.2f} nm")
print(f"Coulomb shift at that spacing: {coulomb_shift:.4f} eV")
print(f"Spin fraction ratio after that shift: {p_shifted / p1:.3f}")
print(f"Tunnelling mass: {MASS_RATIO:.2f} electron masses")
print(f"Tunnel coupling estimate at mean spacing: {tunnel_energy:.1e} eV")
print(f"Magnetic field: {FIELD:.2f} T")
print(f"Spin polarization: {np.tanh(zeeman_half):.2e}")
print(f"Relative Zeeman change of D0 weight: {zeeman_change:.1e}")
print(f"Triplet energy giving equal spin-state number: {triplet_energy:.3f} eV")
print("all tests passed")
```

Printed output:

```
Coulomb repulsion: 0.60 eV
Relaxation energy, one electron: 0.55 eV
Effective interaction U: -0.50 eV
Bare level from band edge: -0.65 eV
Relaxed D0 level from band edge: -1.20 eV
Phonon energy: 0.050 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Exponent |U|/2kT: 9.670
mu at half filling, formula: -1.4500 eV
mu at half filling, diagonalization: -1.4500 eV
Spin fraction, formula: 6.3119e-05
Spin fraction, diagonalization: 6.3119e-05
Spin fraction, canonical sum: 6.3119e-05
Spin fraction, exponential limit: 6.3123e-05
Trap density: 1.0e+19 cm^-3
Film thickness: 7.0 nm
Film area: 1.0 cm^2
Number of traps: 7.00e+12
Assumed detection limit: 1.0e+11 spins
Equilibrium spins, negative U: 4.42e+08
Spin fraction for U of opposite sign: 0.99994
Smallest |U| that hides the traps: 0.219 eV
At 358 K: fraction 3.02e-04, spins 2.12e+09
At 523 K: fraction 3.88e-03, spins 2.72e+10
Spin fraction at 1.5 electrons per trap: 5.466e-05
Activation energy of spin fraction: 0.2500 eV
Temperature of largest signal: 2269 K
Charge response at half filling, negative U: 38.68 electrons/eV
Charge response at half filling, positive U: 2.44e-03 electrons/eV
Standard deviation of U: 0.10 eV
Spin fraction with spread of U, each trap half filled: 4.04e-04
Gain from spread of U, each trap half filled: 6.40
D0 frequency ratio: 0.80
Gain from softening at 300 K: 1.319
Attempt rate: 1.0e+13 1/s
Relaxation time at 300 K: 2.9e+10 s
Relaxation time that defines freeze-in: 3600 s
Freeze-in temperature: 419 K
Frozen spin fraction: 9.76e-04
Frozen spins: 6.83e+09
Combined fraction (freeze, spread, soft): 3.22e-03
Combined spins: 2.25e+10
Relative permittivity: 7.0
Mean trap spacing: 4.64 nm
Coulomb shift at that spacing: 0.0443 eV
Spin fraction ratio after that shift: 0.349
Tunnelling mass: 0.50 electron masses
Tunnel coupling estimate at mean spacing: 1.2e-08 eV
Magnetic field: 0.34 T
Spin polarization: 7.62e-04
Relative Zeeman change of D0 weight: 2.9e-07
Triplet energy giving equal spin-state number: 0.260 eV
all tests passed
```
